\section*{Edge-singular boundary elements for the resistance of a strip contact}

\section{A mesh that improves too slowly}

A conducting strip 10 µm wide lies on a resistive layer 5 µm thick with a grounded back. When the current density under the strip is represented by 256 equal constant elements, the resistance is wrong by $6.2\times10^{-4}$ of its value. Halving the number of elements doubles this error. A single well-chosen function, with no mesh, gives an error of $4.0\times10^{-3}$, and three such functions give $9.6\times10^{-11}$. If the first-order trend of the constants continued, matching the three functions would take
\[
256\times\frac{6.23\times10^{-4}}{9.61\times10^{-11}}\approx1.7\times10^{9}
\]
elements. The current density is smooth over most of the strip, so the difficulty must be local. Finding where the error resides also shows what the basis should contain.

\section{The contact problem as an integral equation}

The strip occupies $|x|<a$ on the surface $z=0$ of a uniform ohmic layer $0<z<t$ of resistivity $\rho$. It is long enough for the problem to be two-dimensional. The strip is at potential $V$, the rest of the top surface is insulating, and the back $z=t$ is at zero potential. Let $J(x)$ be the current density entering the layer, $I'=\int J\,dx$ the current per unit strip length, and $R'=V/I'$ the resistance times length.

We need the surface potential $G(x)$ of a unit line current injected at the origin. With $Z=x+iz$, consider
\[
\Phi=-\frac{\rho}{\pi}\ln\left|\tanh\frac{\pi Z}{4t}\right| .
\]
It is harmonic inside the layer. At the back, with $u=\pi x/4t$,
\[
\left|\tanh\!\left(u+\tfrac{i\pi}{4}\right)\right|^2
=\frac{\sinh^2u+\sin^2(\pi/4)}{\sinh^2u+\cos^2(\pi/4)}=1,
\]
so $\Phi=0$ there. On the top surface the hyperbolic tangent is real, its phase is constant on each side of the origin, and no current crosses the surface. Near the origin $\Phi\simeq-(\rho/\pi)\ln r+{\rm const}$. The radial current density is $1/(\pi r)$, which carries unit current through a half circle of length $\pi r$. Hence
\begin{equation}
V=\int_{-a}^{a}G(x-x')J(x')\,dx',\qquad
G(x)=\frac{\rho}{\pi}\ln\coth\frac{\pi|x|}{4t}.
\end{equation}
The insulating surface and the back are built into $G$, so the contact alone needs elements.

Set $s=x/a$, $\tau=t/a$, $j(s)=aJ/I'$ and $R'=\rho F$. Then $\int_{-1}^{1}j\,ds=1$, and the dimensionless kernel is
\begin{equation}
\mathcal G(u)=\frac1\pi\left[-\ln|u|+g(u)\right],\quad
g(u)=\ln\!\left(|u|\coth\frac{\pi|u|}{4\tau}\right),
\end{equation}
with $g(0)=\ln(4\tau/\pi)$. The logarithm carries the whole singularity of the kernel; $g$ is smooth on the contact.

\section{What a resistance error measures}

Write $\langle p,q\rangle=\iint p(s)\mathcal G(s-s')q(s')\,ds\,ds'$. This form is positive, since $\langle j,j\rangle$ is proportional to the Joule power $\int|\nabla\phi|^2/\rho$. The true density $j_*$ produces the constant potential $F$ on the contact. A trial density $j=j_*+\delta$ of unit current has $\int\delta\,ds=0$, so
\begin{equation}
\langle j,j\rangle=F+2F\!\int\!\delta\,ds+\langle\delta,\delta\rangle
=F+\langle\delta,\delta\rangle .
\end{equation}
Every such trial gives an upper bound, and its excess is the energy of the density error.

For $j=\sum_i q_ib_i$, define $A_{ij}=\langle b_i,b_j\rangle$ and $\ell_i=\int b_i\,ds$. Minimizing $q^TAq$ subject to $\ell^Tq=1$ gives $Aq=\mu\ell$. The constraint then fixes $\mu$, and $q^TAq=\mu$, so
\begin{equation}
F_{\rm trial}=\frac{1}{\ell^TA^{-1}\ell}.
\end{equation}
This is the Galerkin result for any basis, so the bases below are compared by the same rule.

For constants, take $b_i=1/h$ on an element of width $h=2/M$. The function $\Psi(u)=\frac12u^2\ln|u|-\frac34u^2$ satisfies $\Psi''=\ln|u|$. Integrating twice over elements whose centres are $D$ apart gives
\begin{equation}
A_{ij}=\frac1\pi\left[-\frac{\Psi(D+h)-2\Psi(D)+\Psi(D-h)}{h^2}
+\overline g_{ij}\right],
\end{equation}
where $\overline g_{ij}$ is the average of $g$ over the two elements. The logarithm is thus integrated analytically, and poor quadrature cannot be blamed for the slow convergence.

\section{The edge supplies the error}

Use polar coordinates around one edge, with $\theta=0$ on the contact and $\theta=\pi$ on the insulating surface. The functions $r^\nu\sin\nu\theta$ vanish on the contact. Zero normal current at $\theta=\pi$ requires $\cos\nu\pi=0$, and finite power excludes negative $\nu$, so $\nu=\frac12,\frac32,\ldots$. The leading field is
\[
\phi=V-C\sqrt r\,\sin(\theta/2),\qquad
J=-\frac1\rho\frac{1}{r}\left.\frac{\partial\phi}{\partial\theta}\right|_{0}
=\frac{C}{2\rho\sqrt r}.
\]
The density diverges as $d^{-1/2}$, where $d$ is the distance from the edge in units of $a$. The next term behaves as $d^{1/2}$.

Within one constant element the density error has size $hj'$ and can be given zero mean. Its logarithmic energy is then of order $h^2(hj')^2$, because rescaling the logarithm adds a constant that multiplies the zero mean. Summing over elements gives the estimate
\begin{equation}
F_M-F\sim h^3\int_{h}\left(\frac{dj}{dd}\right)^2 dd .
\end{equation}
For $j\sim d^{-1/2}$ the integrand is proportional to $d^{-3}$, the integral to $h^{-2}$, and the error to $h$. The elements nearest the edge supply it. Smooth variation alone would give $h^3$.

Scaling also gives the form of the coefficient. If $j\simeq\mathcal K/\sqrt d$, the leading error near the edge is $\delta=\mathcal K h^{-1/2}f(d/h)$ with a universal $f$. Its energy contains $\mathcal K^2h^{-1}$ from the two densities and $h^2$ from the two integrations. With two edges,
\begin{equation}
F_M-F\simeq2\kappa\mathcal K^2h .
\end{equation}
The number $\kappa$ should not depend on layer thickness. With $M=400$ held fixed, the computed values are 0.3613 for $\tau=2$ and 0.3606 for $\tau=0.5$. This supports the claim that the edge strength sets the leading error.

\section{First repair: one extra function}

Keep the uniform constants and add
\[
w(s)=\frac{1}{\pi\sqrt{1-s^2}},\qquad \int_{-1}^{1}w\,ds=1 .
\]
Its coefficient can absorb the $d^{-1/2}$ term. The remainder behaves as $d^{1/2}$, its squared slope as $d^{-1}$, and the integral in (6) becomes logarithmic. The predicted error is $h^3$ times a logarithm of $1/h$.

At $\tau=1$, the relative errors for $M=8,16,32,64$ are $3.91\times10^{-6}$, $6.70\times10^{-7}$, $1.08\times10^{-7}$ and $1.67\times10^{-8}$. Multiplied by $M^3$, they become 2.00, 2.74, 3.54 and 4.37, in units of $10^{-3}$. The increments per doubling, 0.74, 0.80 and 0.83, are nearly equal, as a logarithm requires. The last doubling gives an observed order of 2.70, against 1.00 for plain constants between $M=128$ and 256. The mesh and the polynomial degree are unchanged; one function has removed the first-order error.

\section{Second repair: put the singularity in every function}

The remaining mesh error comes from representing by steps a remainder that still varies as $d^{1/2}$ at the edges. The edge powers of $j$ are $d^{-1/2},d^{1/2},\ldots$, so the product $j\sqrt{1-s^2}$ contains only whole powers of $d$ and is smooth. Therefore write instead
\begin{equation}
j(s)=\frac{1}{\pi\sqrt{1-s^2}}\sum_{n=0}^{N-1}c_nT_{2n}(s),
\qquad c_0=1 .
\end{equation}
Even Chebyshev polynomials suffice because the contact is symmetric. Orthogonality makes the current of every term with $n>0$ vanish.

This basis also diagonalizes the logarithm. Put $s=\cos\theta$ and $s'=\cos\theta'$. The identity
\[
|\cos\theta-\cos\theta'|=\tfrac12\left|2\sin\tfrac{\theta+\theta'}2\right|
\left|2\sin\tfrac{\theta-\theta'}2\right|
\]
and the real part of $\ln(1-e^{i\alpha})=-\sum_{p\ge1}e^{ip\alpha}/p$ give
\begin{equation}
-\ln|s-s'|=\ln2+\sum_{p=1}^{\infty}\frac2p\cos p\theta\cos p\theta' .
\end{equation}
Because $ds'/\sqrt{1-s'^2}$ becomes $d\theta'$ and $\int_0^\pi\cos^2p\theta'\,d\theta'=\pi/2$, the weighted $T_p$ produces the logarithmic potential $T_p(s)/p$. For $p=0$ the potential is $\ln2$. Projecting once more gives a factor $\frac12$ for $p>0$. With $p=2n$,
\begin{align}
A_{mn}&=\frac1\pi\left[\Lambda_n\delta_{mn}+g_{mn}\right],\qquad
\Lambda_0=\ln2,\quad \Lambda_{n>0}=\frac1{4n},\\
g_{mn}&=\frac1{\pi^2}\int_0^\pi\!\!\int_0^\pi
\cos2m\theta\,\cos2n\theta'\,g(\cos\theta-\cos\theta')\,d\theta\,d\theta' .\nonumber
\end{align}
The smooth integral is evaluated at $\theta_q=(q-\frac12)\pi/Q$ with weight $1/Q$ for each normalized integral; here $Q=120$. The load is $(1,0,\ldots,0)$, so $F_N=1/(A^{-1})_{00}$. The algorithm is therefore to tabulate $g$, form the small matrix, add the diagonal, and solve once. No singular integral remains to be done numerically.

\section{An independent solution and the rate}

The map $\zeta=\tanh(\pi Z/2t)$ takes the layer to the upper half-plane. With $U=\pi/(2\tau)$ and $k=\tanh U$, the contact becomes $|\zeta|<k$ on the real axis, the insulating surface $k<|\zeta|<1$, and the back $|\zeta|>1$. A second map,
\[
W=\int\frac{d\zeta}{\sqrt{(k^2-\zeta^2)(1-\zeta^2)}},
\]
turns the half-plane into a rectangle in which the current flows uniformly. Substituting $\zeta=kv$ gives its width as $2K(k)$, where $K$ is the complete elliptic integral of modulus $k$. Substituting $\zeta^2=1-k'^2v^2$ between $k$ and 1, with $k'^2=1-k^2$, gives its height as $K(k')$. Therefore
\begin{equation}
F=\frac{K(k')}{2K(k)} .
\end{equation}
For a narrow contact $k\simeq\pi a/2t$, $K(k)\to\pi/2$ and $K(k')\to\ln(4/k)$, so $R'\to(\rho/\pi)\ln(8t/\pi a)$. For a wide contact $K(k')\to\pi/2$ and $K(k)\to U+\ln2$, which gives
\begin{equation}
R'\simeq\frac{\rho t}{2a+(4\ln2/\pi)t}.
\end{equation}
Each edge adds about $0.44t$ to the effective width. At $\tau=1$ this gives $F\simeq0.3469$, already close to the full value 0.346952. A separate finite-volume solution of the layer, extrapolated from two grids, gives 0.346949.

The density is the local stretching $dW/dx$ divided by the total width. Since $d\zeta/ds=U\,{\rm sech}^2(Us)$ and $1-\zeta^2={\rm sech}^2(Us)$,
\begin{equation}
j(s)=\frac{U\cosh U}{2K(k)\sqrt{\sinh^2U-\sinh^2(Us)}} .
\end{equation}
Multiplication by $\sqrt{1-s^2}$ removes the singularities at $s=\pm1$. The other zeros of the root satisfy $Us=\pm U+i\pi n$, or $s=\pm1+2i\tau n$. The nearest are $\pm1\pm2i\tau$.

With $s=\frac12(v+1/v)$, a Chebyshev series becomes a Laurent series in $v$. Its coefficients decay as $p^{-1/2}\varrho^{-p}$, where
\begin{equation}
\varrho=\left|s_0+\sqrt{s_0^2-1}\right|>1,\qquad s_0=1+2i\tau ,
\end{equation}
and the power of $p$ follows from the inverse-square-root singularity. Complex-conjugate singularities add an oscillating factor. At high degree the matrix elements of smooth $g$ are small, so the error is essentially the logarithmic energy of the omitted terms. The first of them dominates unless its oscillating coefficient happens to be nearly zero:
\begin{equation}
F_N-F\simeq\frac{c_N^2}{4\pi N}\propto N^{-2}\varrho^{-4N}
\quad\hbox{(apart from oscillation)} .
\end{equation}

A wide contact tests this rate more severely, because its singularities lie closer to the real axis. For $\tau=0.25$, $\varrho=2.081$ and the predicted decay of $\ln[N^2(F_N-F)]$ is 2.93 per added function. A fit over $N=2$ to 8 gives 2.75, which is 6\% lower. The oscillation and the finite range of $N$ may account for the difference. As $\tau\to0$, $\varrho\to1$ and the global basis loses its speed, so the advantage depends on the geometry.

\section{Reading the example}

Take $a=t=5$ µm and $\rho=5$ m$\Omega\,$cm. The coefficients beyond $c_0=1$ are $-0.134262$, $0.004387$ and $-0.000035$. Equation (15) predicts a relative error at $N=2$ of
\[
\frac{(0.004387)^2}{8\pi\times0.346952}=2.21\times10^{-6},
\]
which agrees with the direct result. The errors for $N=1$ to 4 are $4.0\times10^{-3}$, $2.2\times10^{-6}$, $9.6\times10^{-11}$ and $1.3\times10^{-12}$. Their ratios are uneven because the coefficients do not fall by a constant factor.

The same coefficients explain the opening figure for constants. Near the edge $\sqrt{1-s^2}\simeq\sqrt{2d}$, so
\[
\mathcal K=\frac{\sum_nc_n}{\pi\sqrt2}=\frac{0.87009}{4.4429}=0.1958 .
\]
With $\kappa=0.361$ and $h=2/256$, equation (7) gives
\[
\frac{2(0.361)(0.1958)^2(0.0078125)}{0.346952}=6.2\times10^{-4},
\]
as found with 256 elements. The value of $\kappa$ came from other layer thicknesses.

The ideal resistance times length is $5.0\times0.346952=1.735$ m$\Omega\,$cm, or 17.35 m$\Omega$ for a strip 1000 µm long when end effects are neglected. The density is 0.72 of its mean at the centre and 2.81 times its mean at $s=0.98$, which is 100 nm from the edge.

\section{When the contact is not ideal}

A contact resistivity $\rho_c$ changes the boundary condition to
\begin{equation}
V=\rho_cJ(x)+\int_{-a}^{a}G(x-x')J(x')\,dx' .
\end{equation}
For unit current, $R'$ is now the minimum of the layer energy plus $\rho_c\int J^2dx$. The minimum of a sum is at least the sum of the separate minima, and the second is $\rho_c/2a$, so the increase is at least this uniform-current value. First-order perturbation with the ideal density fails: $J^2\propto1/d$ makes the added power diverge logarithmically. The interface limits the crowding within a length of order $\rho_c/\rho$.

For $\rho_c=5\times10^{-8}\ \Omega\,$cm$^2$ this length is 100 nm. Constants are suitable again once they resolve it, and each diagonal matrix element gains $\lambda/h$, with $\lambda=\rho_c/(\rho a)=0.02$. With 1200 elements, each 8.3 nm wide, the resistance rises by 4.0\% to 18.04 m$\Omega$; the uniform-current value is 2.9\%. The outermost element carries 4.8 times the mean density. The purely singular basis gives the ideal resistance, which is a good approximation when $\rho_c/\rho$ is small compared with both $a$ and $t$. It does not describe the finite density at a real edge.

These rough, round parameters resemble a good silicide strip on a heavily doped layer, although 5 µm is thin compared with a full wafer. The largest change considered is temperature: if mobility varies as $T^{-0.7}$, heating from 300 to 400 K raises $R'$ by 22\%. This exponent is an assumption, and heavily doped silicon may vary less. Contact resistivity comes next, at 4.0\%. An illustrative resistivity ratio $\rho_x/\rho_z=1.1$ (unstrained silicon is isotropic), with $\rho_z$ unchanged, adds 1.4\%, because rescaling $x$ gives $R'=\sqrt{\rho_x\rho_z}\,F$ evaluated at half-width $a\sqrt{\rho_x/\rho_z}$. A metal cap of 0.03 $\Omega$ per square, fed along its whole centre line, adds 0.19\%. The cap measures 3 $\Omega$ from end to end, so feeding it at a single point would not keep the strip at one potential. The strip ends raise the conductance by an estimated 0.3\% when their corners are neglected. Resistance at the back interface and in a substrate below it is not included.

At 50 mV the field normal to the contact, averaged over the outermost element, is $6.6\times10^{-4}$ MV/cm. The field along the surface grows logarithmically towards the edge, because the normal current drops abruptly to zero there. Under the strip, 4 nm from the edge, the total field is about $1.0\times10^{-3}$ MV/cm and the drift speed about $10^5$ cm/s, still far below rough breakdown and saturation values. This distance is about one mean free path, so the ohmic model should not be followed closer to the edge. The interface drop at the edge is about 7 mV, below the thermal voltage of 25.9 mV, which favours a linear contact law. The surface doping is assumed to be $10^{20}$ cm$^{-3}$ in a thin skin confined to the area under the strip. The edge values above and the 4.0\% rise in resistance are for a uniform layer and neglect sideways conduction in this skin; with it the rise lies between the uniform-current value of 2.9\% and 4.0\%. Such conduction would even out the current through the interface, but it would also bring the layer surface under the strip closer to one potential. The current density and field in the layer at the edge would then be higher than the values given. The assumed doping gives a depletion width of 2.8 nm and a tunnelling energy of 98 meV. This is consistent with a tunnelling contact, but $\rho_c$ was chosen, not derived from the barrier. The mean free path, 3.6 nm, is also well below 100 nm, so in the uniform layer, without the skin, contact resistivity limits the inverse-square-root growth of the current density before ohmic transport fails. The numerical output lists the remaining inputs and estimates.

\section*{Calculated quantities}
\begin{verbatim}
Half-width a, thickness t: 5.0, 5.0 um
Layer resistivity: 5.0 mOhm cm; bias: 50 mV
Contact resistivity: 5.0e-08 Ohm cm2
Strip length: 1000 um
Conformal R*length/rho: 0.346951773057 (dimensionless)
Finite-volume R*length/rho: 0.346949 (dimensionless)
Constants M=8, independent=4: relative error 1.8927e-02
Constants M=16, independent=8: relative error 9.7293e-03
Constants M=32, independent=16: relative error 4.9299e-03
Constants M=64, independent=32: relative error 2.4811e-03
Constants M=128, independent=64: relative error 1.2446e-03
Constants M=256, independent=128: relative error 6.2329e-04
Constants+edge M=8, independent=5: error 3.9140e-06
Constants+edge M=16, independent=9: error 6.6950e-07
Constants+edge M=32, independent=17: error 1.0809e-07
Constants+edge M=64, independent=33: error 1.6677e-08
Singular polynomials N=1: relative error 4.0422e-03
Singular polynomials N=2: relative error 2.2060e-06
Singular polynomials N=3: relative error 9.6075e-11
Singular polynomials N=4: relative error 1.3252e-12
Observed orders, constants and constants+edge: 0.998, 2.696
Constants extrapolated to match N=3: M=1.661e+09
Edge-error constant kappa, t/a=2 and 0.5: 0.36129, 0.36059
Wide-contact t/a=0.25: ellipse parameter 2.0810
Log error rate per function, fit and theory: 2.748, 2.931
Singular coefficients c_n/c_0, n=0..3: 1.000000, -0.134262, 0.004387, -0.000035
Ideal J/mean J at x/a=0,0.5,0.9,0.98: 0.7249, 0.7828, 1.3375, 2.8134
Ideal resistance times length: 1.73476 mOhm cm
Ideal strip resistance: 17.3476 mOhm
Strip resistance with contact resistivity: 18.0423 mOhm
Contact resistivity length: 100.0 nm
Contact resistivity change: 4.004 %
Uniform-current estimate of that change: 2.882 %
Outer element J/mean J with contact resistivity: 4.769
Outer element width: 8.33 nm
Metal sheet resistance: 0.030 Ohm/square; R change 0.186 %
Strip-end conductance change, estimate: 0.306 %
R change for rho_x/rho_z=1.1: 1.442 %
R change 300 to 400 K, mobility power -0.7: 22.31 %
Thermal conductivity: 0.50 W/(cm K); peak heating 0.1250 K
Mean and edge current density: 2.7713e+04, 1.3216e+05 A/cm2
Edge field: 6.6078e-04 MV/cm
Mobility: 100 cm2/Vs; edge drift speed 6.608e+04 cm/s
Mean and edge interface drop: 1.386, 6.608 mV
Thermal energy at 300 K: 25.852 meV
Surface doping: 1.0e+20 cm-3; barrier: 0.60 eV
Relative permittivity, transport mass/m_e: 12.0, 0.30
Depletion width: 2.821 nm
Tunnelling characteristic energy: 97.85 meV
Layer carriers: 1.248e+19 cm-3; carriers/band density 0.497
Density-of-states mass/m_e: 1.00
Thermal mean free path: 3.637 nm
\end{verbatim}
